# Why Two-Dimensional Energy Loss Approaches Absorption at Small Wavevector: verification in Python

```python
"""
Result under test: a polarizable sheet, P = eps0*chi(E)*field (chi is a length),
has electrostatic screening 1 + q*chi/2, so its loss function Im(-1/eps), divided by q/2,
tends to Im chi (in-plane absorption) at small q.  A bulk stack of period L has
1 + chi/L, independent of small q, and its loss peak stays above absorption
as long as the whole wavevector lies in the plane.
Symbols: E photon or loss energy (eV), q in-plane wavevector (1/nm),
E0, GAMMA, F: resonance energy, full width, strength; CHI_B: background chi.
Model values are round, in the rough regime of monolayer hexagonal BN.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar

E0, GAMMA, F, CHI_B, L = 6.0, 0.3, 18.0, 0.8, 0.333
EPS_Z = 2.5 + 0.2j            # rough out-of-plane permittivity of the layer
BEAM_KEV, CELL_A, M_EXC = 60.0, 0.25, 1.0
HC = sc.hbar * sc.c / sc.e * 1e9                       # eV nm
REST = sc.m_e * sc.c**2 / sc.e                         # eV
LOR = 1 + BEAM_KEV * 1e3 / REST
BETA = np.sqrt(1 - 1 / LOR**2)
K_BEAM = LOR * BETA * REST / HC                        # 1/nm


def chi(E, gamma=GAMMA):
    return CHI_B + F / (E0**2 - E**2 - 1j * gamma * E)


def loss(E, q, gamma=GAMMA):
    return np.imag(-1 / (1 + q * chi(E, gamma) / 2))


def peak(f, lo=5.0, hi=9.0):
    """Position of the global maximum of a scalar function."""
    grid = np.linspace(lo, hi, 401)
    c = grid[np.argmax([f(x) for x in grid])]
    return minimize_scalar(lambda x: -f(x), bounds=(c - 0.02, c + 0.02),
                           method="bounded", options={"xatol": 1e-7}).x


def sheet_energy(q):
    return np.sqrt(E0**2 + q * F / (2 * (1 + q * CHI_B / 2)))


# --- Coulomb kernel of a sheet, and potential of a passing electron ---
for q in (0.1, 0.7):
    val = quad(lambda k: 1 / (q * q + k * k) / np.pi, 0, np.inf)[0]
    assert abs(val * 2 * q - 1) < 1e-6
    kz = 0.07
    val = quad(lambda z: np.cos(kz * z) * np.exp(-q * z) / q, 0, 40 / q,
               limit=200)[0]
    assert abs(val * (q * q + kz * kz) - 1) < 1e-6


# --- longitudinal-transverse field difference of a square dipole lattice ---
def dipole_ratio(q, rc):
    """Lattice sum divided by the continuum value -2 pi q (lattice constant 1)."""
    n = np.arange(0, int(3.5 * rc) + 1, dtype=float)
    w = np.where(n == 0, 1.0, 2.0)
    x2, y2 = (n**2)[:, None], (n**2)[None, :]
    r2 = x2 + y2
    r2[0, 0] = 1.0
    term = 3 * (x2 - y2) / r2**2.5 * np.exp(-r2 / rc**2)
    return (w * np.cos(q * n)) @ term @ w / (-2 * np.pi * q)


lat1, lat2 = dipole_ratio(0.05, 400), dipole_ratio(0.10, 400)
lat_half = dipole_ratio(0.05, 200)
# tolerance: lattice corrections of order q and the smooth cutoff
assert abs(lat1 - 1) < 0.04 and abs(lat2 - 1) < 0.04

# --- general spectrum: exciton plus continuum, deviation against the bound ---
Eg = np.linspace(3, 13, 2001)
chi_gen = chi(Eg) + sum(0.1 / (e**2 - Eg**2 - 0.3j * Eg)
                        for e in np.linspace(7, 12, 201))
devs, xs = [], []
for q in (0.02, 0.01):
    ratio = np.imag(-1 / (1 + q * chi_gen / 2)) / (q / 2 * chi_gen.imag)
    x = q * np.max(abs(chi_gen)) / 2
    devs.append(np.max(abs(ratio - 1)))
    xs.append(x)
    assert devs[-1] <= (1 - x)**-2 - 1
assert 1.8 < devs[0] / devs[1] < 2.3

# --- one resonance: position, width, weight and shape distance ---
Ew = np.linspace(1e-4, 60, 300001)


def shape_distance(q, gamma=GAMMA):
    a = Ew * chi(Ew, gamma).imag
    b = Ew * loss(Ew, q, gamma)
    return 0.5 * trapezoid(abs(a / trapezoid(a, Ew) - b / trapezoid(b, Ew)), Ew)


rows = []
for q in (0.05, 0.1, 0.2, 0.5):
    p = peak(lambda E: E * loss(E, q))
    assert abs(p - sheet_energy(q)) < 1e-4
    tv = shape_distance(q)
    assert abs(tv - 2 / np.pi * np.arctan((p - E0) / GAMMA)) < 0.01
    area = trapezoid(Ew * loss(Ew, q), Ew)
    want = np.pi / 2 * q * F / (2 * (1 + q * CHI_B / 2)**2)
    assert abs(area / want - 1) < 0.01      # finite upper energy of integration
    half = p * loss(p, q) / 2
    g = lambda E: E * loss(E, q) - half
    assert abs(brentq(g, p, p + 1) - brentq(g, p - 1, p) - GAMMA) < 1e-4
    rows.append((q, p, p - E0, tv, q * abs(chi(E0)) / 2))
tv_sharp = shape_distance(0.1, 0.003)
assert tv_sharp > 0.9
q_width = brentq(lambda q: sheet_energy(q) - E0 - GAMMA, 1e-3, 5)

# --- bulk, and the passage from one layer to many ---
bulk_abs = peak(lambda E: E * np.imag(1 + chi(E) / L))
bulk_loss = peak(lambda E: E * np.imag(-1 / (1 + chi(E) / L)))
assert abs(bulk_abs - E0) < 1e-4
assert abs(bulk_loss - np.sqrt(E0**2 + F / (L + CHI_B))) < 1e-4
for q in (0.05, 0.1):
    n = np.arange(1, 20000)
    s = q / 2 * (1 + 2 * np.sum(np.exp(-q * L * n)))
    assert abs(s / (q / 2 / np.tanh(q * L / 2)) - 1) < 1e-9
    assert abs(s * L - 1) < 1e-3


def stack_peak(N, q):
    i = np.arange(N)
    v, u = np.linalg.eigh(np.exp(-q * L * abs(i[:, None] - i[None, :])))
    w = u.sum(axis=0)**2 / N
    return peak(lambda E: E * np.sum(w * np.imag(
        chi(E) / (1 + q * v * chi(E) / 2))))


stack = [(N, stack_peak(N, 0.1)) for N in (1, 3, 10, 30, 100, 1000)]
assert abs(stack[0][1] - sheet_energy(0.1)) < 1e-4
assert abs(stack[-1][1] - bulk_loss) < 0.03
thin_film = stack_peak(10, 0.001)
assert abs(thin_film - E0) < 0.02


# --- Joule heat in a finite slab crossed by a fast electron ---
GX, GW = np.polynomial.legendre.leggauss(16)


def slab_heat(E, q, eps_z):
    kz, h = E / (HC * BETA), L / 2
    ep = 1 + chi(E) / L
    s = q * np.sqrt(ep / eps_z + 0j)
    po, pi_ = 1 / (q * q + kz * kz), 1 / (ep * q * q + eps_z * kz * kz)
    M, rhs = np.zeros((4, 4), complex), np.zeros(4, complex)
    for row, z, col, sign in ((0, -h, 0, 1), (2, h, 1, -1)):
        ph, up, dn = np.exp(1j * kz * z), np.exp(s * z), np.exp(-s * z)
        M[row, col], M[row, 2], M[row, 3] = 1, -up, -dn
        rhs[row] = (pi_ - po) * ph
        M[row + 1, col] = sign * q
        M[row + 1, 2], M[row + 1, 3] = -eps_z * s * up, eps_z * s * dn
        rhs[row + 1] = 1j * kz * ph * (eps_z * pi_ - po)
    c = np.linalg.solve(M, rhs)
    z = GX * h
    wave = pi_ * np.exp(1j * kz * z)
    phi = c[2] * np.exp(s * z) + c[3] * np.exp(-s * z) + wave
    dphi = s * (c[2] * np.exp(s * z) - c[3] * np.exp(-s * z)) + 1j * kz * wave
    return h * np.sum(GW * (ep.imag * q * q * abs(phi)**2
                            + np.imag(eps_z) * abs(dphi)**2))


def sheet_counts(E, q):
    return 2 * q * loss(E, q) / (q * q + (E / (HC * BETA))**2)**2


for q in (0.05, 0.1):
    for E in (5.5, 6.0, 6.3, 7.0):          # tolerance: terms of order q*L
        assert abs(slab_heat(E, q, 1.0) / sheet_counts(E, q) - 1) < 0.02
counts_peak = peak(lambda E: sheet_counts(E, 0.1))
slab_peak = peak(lambda E: slab_heat(E, 0.1, EPS_Z))
slab_ratio = slab_heat(counts_peak, 0.1, EPS_Z) / sheet_counts(counts_peak, 0.1)


# --- Maxwell matching of a slab: retarded screening and absorptance ---
def maxwell_slab(E, kappa):
    ep = 1 + chi(E) / L
    ki = np.sqrt(ep) * kappa
    y, dn, up = ki / ep, np.exp(-ki * L), np.exp(ki * L)
    M = np.array([[1, -1, -1, 0], [kappa, y, -y, 0],
                  [0, dn, up, -1], [0, -y * dn, y * up, kappa]], complex)
    r, _, _, t = np.linalg.solve(M, np.array([-1, kappa, 0, 0], complex))
    return r, t


def absorptance(E):
    r, t = maxwell_slab(E, -1j * E / HC)
    return 1 - abs(r)**2 - abs(t)**2


for E in (5.5, 6.0, 6.5):
    kap = np.sqrt(0.1**2 - (E / HC)**2)
    t = maxwell_slab(E, kap)[1] * np.exp(kap * L)
    assert abs(t * (1 + kap * chi(E) / 2) - 1) < 0.01
    a = E / HC * chi(E).imag / abs(1 - 0.5j * E / HC * chi(E))**2
    assert abs(absorptance(E) / a - 1) < 0.01
opt_peak = peak(absorptance)
opt_half = absorptance(opt_peak) / 2
opt_width = (brentq(lambda E: absorptance(E) - opt_half, opt_peak, 7)
             - brentq(lambda E: absorptance(E) - opt_half, 5, opt_peak))
assert abs(opt_width - GAMMA - F / (2 * HC)) < 0.005


def retarded_peak(q):
    return peak(lambda E: E * chi(E).imag / abs(
        1 + np.sqrt(q * q - (E / HC)**2) * chi(E) / 2)**2)


# --- counts collected up to a largest wavevector, per incident electron ---
def aperture(E, qmax):
    q = np.linspace(1e-4, qmax, 2000)
    pref = 4 * sc.fine_structure / BETA**2 / HC / (2 * np.pi)
    return pref * trapezoid(q * sheet_counts(E, q), q)


ap = [(qm, peak(lambda E: aperture(E, qm))) for qm in (0.1, 0.3, 1.0)]
Ep = np.linspace(3, 12, 901)
prob = trapezoid([aperture(E, 1.0) for E in Ep], Ep)
assert 0 < prob < 0.05
cell = np.sqrt(3) / 2 * CELL_A**2
sum_rule = 2 / cell * sc.hbar**2 / (sc.epsilon_0 * sc.m_e) * 1e27
kin = sc.hbar**2 * (0.1e9)**2 / (2 * M_EXC * sc.m_e) / sc.e
assert F < sum_rule

print(f"resonance {E0} eV, width {GAMMA} eV, strength {F} nm eV^2")
print(f"background chi {CHI_B} nm, layer period and thickness {L} nm")
print(f"pi-electron sum-rule strength {sum_rule:.1f} nm eV^2 "
      f"(cell {CELL_A} nm), used fraction {F / sum_rule:.2f}")
print(f"|chi| at resonance {abs(chi(E0)):.2f} nm")
print(f"dipole lattice sum / continuum: {lat1:.4f} (qa=0.05), {lat2:.4f} (0.10)")
print(f"  change when cutoff radius is halved (qa=0.05): {lat_half - lat1:+.4f}")
for q, x, d in zip((0.02, 0.01), xs, devs):
    print(f"exciton+continuum q={q} 1/nm: x={x:.4f}, max deviation {d:.4f}, "
          f"bound {(1 - x)**-2 - 1:.4f}")
print("sheet, energy-weighted loss:")
for q, p, d, tv, x in rows:
    print(f"  q={q} 1/nm: peak {p:.4f} eV, shift {d:.4f} eV, "
          f"shape distance {tv:.3f}, q|chi|/2 {x:.3f}")
print(f"q where shift equals width: {q_width:.3f} 1/nm")
print(f"shape distance at q=0.1 1/nm with width 0.003 eV: {tv_sharp:.3f}")
print(f"bulk absorption peak {bulk_abs:.3f} eV, bulk loss peak {bulk_loss:.3f} eV, "
      f"separation {bulk_loss - bulk_abs:.3f} eV")
print("stack of N layers at q=0.1 1/nm, equal drive on each layer, main loss peak:")
for N, p in stack:
    print(f"  N={N}: {p:.3f} eV, q*N*L={0.1 * N * L:.2f}")
print(f"10 layers at q=0.001 1/nm (electrostatic limit): {thin_film:.4f} eV")
print(f"beam {BEAM_KEV} keV: v/c {BETA:.4f}, wavevector {K_BEAM:.0f} 1/nm")
print(f"angle for q=0.1 1/nm: {0.1 / K_BEAM * 1e3:.4f} mrad")
print(f"at resonance: E/(hbar c) {E0 / HC:.4f} 1/nm, "
      f"E/(hbar v) {E0 / HC / BETA:.4f} 1/nm")
print(f"retarded sheet peak: {retarded_peak(0.05):.4f} eV (q=0.05 1/nm), "
      f"{retarded_peak(0.1):.4f} eV (q=0.1 1/nm)")
print(f"optical absorptance: peak {opt_peak:.4f} eV, "
      f"height {absorptance(opt_peak):.3f}, width {opt_width:.4f} eV")
print(f"radiative width F/(2 hbar c): {F / (2 * HC):.4f} eV")
print(f"electrostatic electron counts at q=0.1 1/nm: sheet peak {counts_peak:.4f} eV")
print(f"  slab with out-of-plane permittivity {EPS_Z.real}+{EPS_Z.imag}i: "
      f"peak {slab_peak:.4f} eV, height ratio {slab_ratio:.4f}")
print(f"exciton kinetic energy at q=0.1 1/nm, mass {M_EXC} m_e: "
      f"{kin * 1e3:.3f} meV")
for qm, p in ap:
    print(f"all q up to {qm} 1/nm collected: electrostatic counts peak {p:.4f} eV")
print(f"loss probability per electron, q up to 1 1/nm, 3-12 eV: {prob:.2e}")
print("all tests passed")
```

Output:

```
resonance 6.0 eV, width 0.3 eV, strength 18.0 nm eV^2
background chi 0.8 nm, layer period and thickness 0.333 nm
pi-electron sum-rule strength 50.9 nm eV^2 (cell 0.25 nm), used fraction 0.35
|chi| at resonance 10.03 nm
dipole lattice sum / continuum: 0.9871 (qa=0.05), 0.9873 (0.10)
  change when cutoff radius is halved (qa=0.05): -0.0221
exciton+continuum q=0.02 1/nm: x=0.1022, max deviation 0.1186, bound 0.2408
exciton+continuum q=0.01 1/nm: x=0.0511, max deviation 0.0615, bound 0.1107
sheet, energy-weighted loss:
  q=0.05 1/nm: peak 6.0367 eV, shift 0.0367 eV, shape distance 0.077, q|chi|/2 0.251
  q=0.1 1/nm: peak 6.0717 eV, shift 0.0717 eV, shape distance 0.149, q|chi|/2 0.502
  q=0.2 1/nm: peak 6.1373 eV, shift 0.1373 eV, shape distance 0.274, q|chi|/2 1.003
  q=0.5 1/nm: peak 6.3048 eV, shift 0.3048 eV, shape distance 0.505, q|chi|/2 2.508
q where shift equals width: 0.490 1/nm
shape distance at q=0.1 1/nm with width 0.003 eV: 0.973
bulk absorption peak 6.000 eV, bulk loss peak 7.203 eV, separation 1.203 eV
stack of N layers at q=0.1 1/nm, equal drive on each layer, main loss peak:
  N=1: 6.072 eV, q*N*L=0.03
  N=3: 6.193 eV, q*N*L=0.10
  N=10: 6.477 eV, q*N*L=0.33
  N=30: 6.825 eV, q*N*L=1.00
  N=100: 7.092 eV, q*N*L=3.33
  N=1000: 7.195 eV, q*N*L=33.30
10 layers at q=0.001 1/nm (electrostatic limit): 6.0075 eV
beam 60.0 keV: v/c 0.4462, wavevector 1291 1/nm
angle for q=0.1 1/nm: 0.0774 mrad
at resonance: E/(hbar c) 0.0304 1/nm, E/(hbar v) 0.0681 1/nm
retarded sheet peak: 6.0292 eV (q=0.05 1/nm), 6.0684 eV (q=0.1 1/nm)
optical absorptance: peak 6.0004 eV, height 0.229, width 0.3456 eV
radiative width F/(2 hbar c): 0.0456 eV
electrostatic electron counts at q=0.1 1/nm: sheet peak 6.0674 eV
  slab with out-of-plane permittivity 2.5+0.2i: peak 6.0665 eV, height ratio 1.0018
exciton kinetic energy at q=0.1 1/nm, mass 1.0 m_e: 0.381 meV
all q up to 0.1 1/nm collected: electrostatic counts peak 6.0453 eV
all q up to 0.3 1/nm collected: electrostatic counts peak 6.1059 eV
all q up to 1.0 1/nm collected: electrostatic counts peak 6.1537 eV
loss probability per electron, q up to 1 1/nm, 3-12 eV: 8.75e-04
all tests passed
```
